**Density, energies and forces from Green-function entries on the pattern of $H$ and $S$**

In a compact non-orthogonal basis with $G(z)=(zS-H)^{-1}$, one set of poles $x_l$ and quadrature factors $w_l$ gives $\Gamma^g=2\,\mathrm{Re}\sum_l w_l\,g(x_l)\,G(\mu+x_l)$ for $g=f$, $(\mu+x)f$ and $f^F=-2k_BT\ln(1+e^{-x/k_BT})$, where $f$ is the spin-degenerate Fermi function; the density, $N$, the band energy, the free energy and the forces read these matrices only on the structural patterns PS (overlapping supports) and PH (PS plus projector links). The program builds a self-consistent one-dimensional Hartree chain of 12 atoms with 24 basis functions at 2000 K in SI units and obtains $G$ by selected inversion, leaving every uncomputed entry as NaN. It asserts that $H$, $S$ and their position derivatives vanish outside the patterns, that the selected entries match a dense inverse, and that $\mu$, $\rho$, both forms of the band energy, $\Omega$, $\Omega+\mu N=E_{\rm band}-TS_{\rm el}$ and $F$ match diagonalization. It asserts that three forces match finite differences of the reconverged Mermin free energy, that $\Gamma^E=\Gamma HS^{-1}$, that the finite-$P$ gap between the two band energies equals $-2n\,\mathrm{Re}\sum_l w_lf(x_l)$, that the error of $N$ obeys its bound, and that the convergence rate is within 20% of $\pi K'/4K$ per pole. It also asserts that four shortcuts fail: the density on the numerically nonzero entries of $S$, $\mathrm{Tr}\,\Gamma H$ on PS alone, $\mu\Gamma$ in place of $\Gamma^E$, and $\Gamma HS^{-1}$ with truncated $\Gamma$. The output shows 136, 216 and 272 entries for PS, PH and the filled pattern out of 576, $F=-2.47354\times10^{-18}$ J, a force of $5.068\times10^{-9}$ N on atom 0 at one end of the chain, a density-matrix entry of 0.18 outside PH, and a measured rate of 0.4857 against the predicted 0.4881.

## Numerical check

```python
# Result under test: in a compact non-orthogonal basis (H C = S C eps, C^T S C = 1) with
# G(z) = (zS - H)^-1 and one pole set x_l with quadrature weights w_l,
#   Gam^g = 2 Re sum_l w_l g(x_l) G(mu + x_l),
#   g = f (Gam), (mu+x) f (GamE), fF (GamF); f = 2/(1+e^{x/kT}), fF = -2kT ln(1+e^{-x/kT}),
#   rho = sum Gam_ij phi_i phi_j, N = Tr Gam S, E_band = Tr Gam H = Tr GamE S,
#   F = Tr GamF S + mu N - E_H + E_ii,  force_A = -Tr Gam dH + Tr GamE dS - dE_ii,
# need G only on the structural patterns PS (overlapping supports) and PH (PS + projector links).
# Model: 1D Hartree chain, soft Coulomb kernel kap/sqrt(x^2+a^2), s and p function per atom,
# one separable projector per atom. Reference: diagonalization and finite differences. SI units.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import ellipj, ellipk, expit, xlogy, beta as Beta

M, Nel, T = 12, 12.0, 2000.0
d0, eta, rc, rp, a, D, h = 2.5e-10, 1.5e-11, 2.3e-10, 2.0e-10, 1.5e-10, 3.0e-19, 2.0e-12
kT = sc.k*T
kap = sc.e**2/(4*np.pi*sc.epsilon_0)
ck = sc.hbar**2/(2*sc.m_e)
R0 = d0*np.arange(M) + eta*np.sin(np.arange(M)**2.0)
x = np.arange(-3e-10, (M-1)*d0 + 3e-10, h)
kern = kap/np.sqrt((h*np.arange(-len(x)+1, len(x)))**2 + a*a)
n = 2*M
atom = np.repeat(np.arange(M), 2)
hartree = lambda rho: h*np.convolve(kern, rho, 'valid')
sym = lambda A: A + A.T

def build(R):
    u = (x[None, :]-R[:, None])/rc
    q = np.where(abs(u) < 1, 1-u*u, 0.0)
    Ns, Np = (rc*Beta(.5, 9))**-.5, (rc*Beta(1.5, 9))**-.5
    p0, p1, p2 = (np.zeros((n, len(x))) for _ in range(3))
    p0[0::2], p0[1::2] = Ns*q**4, Np*u*q**4
    p1[0::2], p1[1::2] = -8*Ns*u*q**3/rc, Np*(q**4-8*u*u*q**3)/rc
    p2[0::2] = Ns*(-8*q**3+48*u*u*q*q)/rc**2
    p2[1::2] = Np*(-24*u*q**3+48*u**3*q*q)/rc**2
    u = (x[None, :]-R[:, None])/rp
    q = np.where(abs(u) < 1, 1-u*u, 0.0)
    Nc = (rp*Beta(.5, 9))**-.5
    chi, dchi = Nc*q**4, -8*Nc*u*q**3/rp
    vl = -(kap/np.sqrt((x[None, :]-R[:, None])**2+a*a)).sum(0)
    B = h*p0@chi.T
    dR = R[:, None]-R[None, :]
    return dict(p0=p0, p1=p1, p2=p2, chi=chi, dchi=dchi, vl=vl, B=B, S=h*p0@p0.T,
                h0=ck*h*p1@p1.T + h*(p0*vl)@p0.T + D*B@B.T,
                Eii=np.triu(kap/np.sqrt(dR**2+a*a), 1).sum(),
                dEii=-(kap*dR/(dR**2+a*a)**1.5).sum(1))

def scf(R, rho):  # diagonalization road; Mermin free energy E - T S from the definition
    m = build(R); p0 = m['p0']; xs, rs = [], []
    for it in range(1000):
        vH = hartree(rho)
        H = m['h0'] + h*(p0*vH)@p0.T
        e, C = eigh(H/kT, m['S'])
        mu = brentq(lambda y: 2*expit(y-e).sum()-Nel, e[0]-50, e[-1]+50, xtol=1e-13)
        p, ph = expit(mu-e), expit(e-mu)
        Gam = (C*2*p)@C.T
        out = ((Gam@p0)*p0).sum(0)
        r = out-rho
        if abs(r).max() < 1e-10*out.max():
            break
        xs, rs = (xs+[rho])[-20:], (rs+[r])[-20:]
        new = rho+0.05*r
        if len(xs) > 1:  # Anderson mixing
            dX, dF = np.diff(xs, axis=0).T, np.diff(rs, axis=0).T
            nr = np.linalg.norm(dF, axis=0)
            new = new-((dX+0.05*dF)/nr)@np.linalg.lstsq(dF/nr, r, rcond=1e-10)[0]
        rho = new
    else:
        raise AssertionError("SCF not converged")
    TS = -2*kT*(xlogy(p, p)+xlogy(ph, ph)).sum()
    F = (Gam*m['h0']).sum() + 0.5*h*out@hartree(out) + m['Eii'] - TS
    m.update(H=H, e=e*kT, C=C, mu=mu*kT, f=2*p, Gam=Gam, rho=out, vH=vH, TS=TS, F=F)
    return m

ref = scf(R0, (build(R0)['p0'][0::2]**2).sum(0))
H, S, e, C, p0 = ref['H'], ref['S'], ref['e'], ref['C'], ref['p0']

def derivs(A):  # dH/dR_A at fixed Hartree potential, and dS/dR_A
    own = (atom == A)[:, None]
    dp, dp1 = -ref['p1']*own, -ref['p2']*own
    dv = -kap*(x-R0[A])/((x-R0[A])**2+a*a)**1.5
    dB = h*dp@ref['chi'].T
    dB[:, A] -= h*p0@ref['dchi'][A]
    dH = (ck*h*sym(dp1@ref['p1'].T) + h*sym((dp*(ref['vl']+ref['vH']))@p0.T)
          + h*(p0*dv)@p0.T + D*sym(dB@ref['B'].T))
    return dH, h*sym(dp@p0.T)
dHS = [derivs(A) for A in range(M)]

# structural patterns from geometry alone
PS = abs(R0[atom][:, None]-R0[atom][None, :]) < 2*rc
link = (abs(R0[atom][:, None]-R0[None, :]) < rc+rp).astype(int)
PH = PS | (link@link.T > 0)
assert np.all(S[~PS] == 0) and np.all(H[~PH] == 0) and PH.sum() > PS.sum()
assert all(np.all(u[~PH] == 0) and np.all(v[~PS] == 0) for u, v in dHS)

# symbolic factorization, two middle atoms last so that fill-in occurs
perm = np.array([2*A+s for A in [0, 1, 2, 3, 4, 7, 8, 9, 10, 11, 5, 6] for s in (0, 1)])
iperm = np.argsort(perm)
fill = PH[perm][:, perm].copy(); cols = []
for j in range(n):
    Cj = j+1+np.nonzero(fill[j+1:, j])[0]
    fill[np.ix_(Cj, Cj)] = True; cols.append(Cj)
PL = fill[iperm][:, iperm]
assert PH.sum() < PL.sum() < n*n

def selinv(A):  # LDL^T and backward recursion; entries never computed stay NaN
    A = A[:, perm][:, :, perm].copy(); Ls, Ds = [], []
    for j, c in enumerate(cols):
        dj = A[:, j, j].copy(); l = A[:, c, j]/dj[:, None]
        A[:, c[:, None], c[None, :]] -= l[:, :, None]*l[:, None, :]*dj[:, None, None]
        Ls.append(l); Ds.append(dj)
    G = np.full(A.shape, np.nan, dtype=complex)
    for j in range(n-1, -1, -1):
        c = cols[j]
        col = -np.einsum('pab,pb->pa', G[:, c[:, None], c[None, :]], Ls[j])
        G[:, c, j] = col; G[:, j, c] = col
        G[:, j, j] = 1/Ds[j]-(Ls[j]*col).sum(1)
    return G[:, iperm][:, :, iperm]

dE = abs(e-ref['mu']).max()+5*kT
m0 = (np.pi*kT)**2; M0 = dE**2+m0
k = (np.sqrt(M0/m0)-1)/(np.sqrt(M0/m0)+1)
K, Kp = ellipk(k*k), ellipk(1-k*k)

def poles(P):
    s, c, d, _ = ellipj(-K+4*K*(np.arange(P)+.5)/P, k*k)
    s1, c1, d1, _ = ellipj(Kp/2, 1-k*k)
    den = c1**2+k*k*s*s*s1**2
    sn, cn = (s*d1+1j*c*d*s1*c1)/den, (c*c1-1j*s*d*s1*d1)/den
    dn = (d*c1*d1-1j*k*k*s*c*s1)/den
    z = np.sqrt(m0*M0)*(1/k+sn)/(1/k-sn)
    dz = np.sqrt(m0*M0)*(2/k)*cn*dn/(1/k-sn)**2
    y = np.sqrt(z-m0); y = np.where(y.imag > 0, y, -y)
    return y, -(4*K/P)*dz/(2j*np.pi*2*y)

def occ(y):
    pos = y.real >= 0
    t = np.exp(np.where(pos, -y, y)/kT)
    return np.where(pos, 2*t/(1+t), 2/(1+t)), np.where(pos, 0, 2*y)-2*kT*np.log(1+t)

tr = lambda G, A, P: (G[P]*A[P]).sum()
dens = lambda G, P: ((np.where(P, G, 0.0)@p0)*p0).sum(0)

def pole_road(P, mu):
    y, w = poles(P); f, fF = occ(y)
    G = selinv((mu+y)[:, None, None]*S-H)
    om = [w*f, w*(mu+y)*f, w*fF]
    g, gE, gF = (2*np.einsum('p,pij->ij', o, G).real for o in om)
    rho = dens(g, PS); N, Om = tr(g, S, PS), tr(gF, S, PS)
    EH = 0.5*h*rho@hartree(rho)
    t1 = np.array([-tr(g, u, PH) for u, v in dHS]); t2 = np.array([tr(gE, v, PS) for u, v in dHS])
    return dict(y=y, w=w, G=G, om=om, g=g, gE=gE, rho=rho, N=N, Om=Om, EH=EH, E1=tr(g, H, PH),
                E2=tr(gE, S, PS), F=Om+mu*N-EH+ref['Eii'], t1=t1, t2=t2, force=t1+t2-ref['dEii'])

P0 = 80
mu = kT*brentq(lambda y: pole_road(P0, y*kT)['N']-Nel, ref['mu']/kT-2, ref['mu']/kT+3, xtol=1e-12)
r = pole_road(P0, mu)
assert abs(mu-ref['mu']) < 1e-8*kT and r['y'].imag.min() > 0
assert abs(2*(r['w']/r['y']).sum().real-1) < 1e-11          # contour winds once, counterclockwise
Gd = np.linalg.inv((mu+r['y'])[:, None, None]*S-H)
selerr = abs(r['G'][:, PL]-Gd[:, PL]).max()/abs(Gd).max()
assert selerr < 1e-10 and np.isnan(r['g'][~PL]).all()
Eb = (ref['f']*e).sum(); Omr = -2*kT*np.logaddexp(0, -(e-ref['mu'])/kT).sum()
rhoerr = abs(r['rho']-ref['rho']).max()/ref['rho'].max()
assert rhoerr < 1e-9
for u, v in ((r['E1'], Eb), (r['E2'], Eb), (r['Om'], Omr), (r['Om']+mu*r['N'], Eb-ref['TS'])):
    assert abs(u-v) < 1e-7*kT
assert abs(r['F']-ref['F']) < 1e-6*kT   # double counting is first order in the SCF residual
fmax = abs(r['force']).max(); dl = 1e-13; fd = {}
for A in (0, 4, 6):
    Fs = [scf(R0+s*dl*(np.arange(M) == A), ref['rho'])['F'] for s in (-2, -1, 1, 2)]
    fd[A] = -(Fs[0]-8*Fs[1]+8*Fs[2]-Fs[3])/(12*dl)
    assert abs(fd[A]-r['force'][A]) < 1e-6*fmax
assert abs(r['force'].sum()) < 1e-3*fmax  # the fixed grid breaks translation symmetry slightly
# dense identity for GamE, and the cases that must fail
GE = (C*ref['f']*e)@C.T; HSi = H@np.linalg.inv(S)
assert abs(ref['Gam']@HSi-GE).max() < 1e-10*abs(GE).max()
trunc = abs((np.where(PH, ref['Gam'], 0)@HSi-GE)[PS]).max()/abs(GE).max()
off = abs(ref['Gam'][~PH]).max()
Pnum = abs(S) > 1e-10
bad_rho = abs(dens(r['g'], Pnum)-ref['rho']).max()/ref['rho'].max()
bad_E = tr(r['g'], H, PS)-Eb
bad_f = r['t1'][0]+mu*tr(r['g'], dHS[0][1], PS)-ref['dEii'][0]
assert trunc > 1e-6 and off > 1e-4 and bad_rho > 1e-4 and abs(bad_E) > 1e-5*kT
assert abs(tr(r['g'], S, Pnum)-Nel) < 1e-8 and abs(bad_f-fd[0]) > 1e-4*fmax
# finite-P identity, error bound and convergence rate
def scal(P):
    y, w = poles(P); g = np.concatenate([np.linspace(-dE, dE, 4001), e-mu])
    return abs(2*(w*occ(y)[0]/(y-g[:, None])).sum(1).real-2*expit(-g/kT)).max()
r12 = pole_road(12, mu); gap = r12['E1']-r12['E2']; pred = -2*n*r12['om'][0].sum().real
assert abs(gap-pred) < 1e-9*kT and abs(gap) > 1e-5*kT
assert abs(r12['N']-Nel) <= n*scal(12)
rate, rate0 = np.log(scal(16)/scal(40))/24, np.pi*Kp/(4*K)
assert abs(rate/rate0-1) < 0.2

print(f"atoms {M}, electrons {Nel:.0f}, basis size {n}, T = {T:.0f} K, kT = {kT:.5e} J")
print(f"R_A = A d + eta sin(A^2): d = {d0:.2e} m, eta = {eta:.2e} m")
print(f"rc = {rc:.2e} m, rp = {rp:.2e} m, a = {a:.2e} m, grid h = {h:.1e} m")
print(f"D = {D:.2e} J, e^2/(4 pi eps0) = {kap:.5e} J m, hbar^2/2m = {ck:.5e} J m^2")
print(f"entries: PS {PS.sum()}, numerical S {Pnum.sum()}, PH {PH.sum()}, L+L^T {PL.sum()}, full {n*n}")
print(f"smallest eigenvalue of S = {np.linalg.eigvalsh(S)[0]:.5f}")
print(f"eps_min = {e[0]:.5e} J, eps_max = {e[-1]:.5e} J, dE = {dE:.5e} J")
print(f"dE/kT = {dE/kT:.3f}, k = {k:.6f}, K = {K:.6f}, K' = {Kp:.6f}")
print(f"rate per pole: predicted {rate0:.4f}, measured (P=16,40) {rate:.4f}")
l = np.argmin(abs(r['y']))
print(f"P = {P0}; one of the two poles nearest mu: x = {r['y'][l]:.4e} J, w = {r['w'][l]:.4e} J")
print(f"  omega_rho = {r['om'][0][l]:.4e} J")
print(f"  omega_E = {r['om'][1][l]:.4e} J^2, omega_F = {r['om'][2][l]:.4e} J^2")
print(f"selected vs dense inverse, relative error = {selerr:.1e}")
print(f"mu: poles {mu:.9e} J, diagonalization {ref['mu']:.9e} J")
print(f"N = {r['N']:.10f}; density relative error = {rhoerr:.1e}")
print(f"E_band: Tr Gam H {r['E1']:.9e} J, Tr GamE S {r['E2']:.9e} J")
print(f"E_band: sum f eps {Eb:.9e} J = {Eb/sc.e:.6f} eV")
print(f"Omega: Tr GamF S {r['Om']:.9e} J, eigenvalue sum {Omr:.9e} J")
print(f"mu N = {mu*r['N']:.9e} J, T S_el = {ref['TS']:.9e} J")
print(f"Omega + mu N = {r['Om']+mu*r['N']:.9e} J, E_band - T S_el = {Eb-ref['TS']:.9e} J")
print(f"E_H = {r['EH']:.9e} J, E_ii = {ref['Eii']:.9e} J")
print(f"F: poles {r['F']:.9e} J, Mermin {ref['F']:.9e} J = {ref['F']/sc.e:.6f} eV")
for A in fd:
    print(f"atom {A}: -Tr Gam dH {r['t1'][A]:.6e} N, Tr GamE dS {r['t2'][A]:.6e} N, -dE_ii {-ref['dEii'][A]:.6e} N")
    print(f"  force {r['force'][A]:.7e} N = {r['force'][A]*1e-10/sc.e:.6f} eV/A, finite diff {fd[A]:.7e} N")
print(f"finite-difference step {dl:.0e} m; max force {fmax:.4e} N, sum of forces {r['force'].sum():.1e} N")
print(f"largest |Gam_ij| outside PH = {off:.4e}")
print(f"density on numerical S pattern: relative error {bad_rho:.4e}")
print(f"Tr Gam H on PS only: error {bad_E:.4e} J")
print(f"atom 0 force with mu Gam for GamE: {bad_f:.6e} N")
print(f"GamE from truncated Gam H S^-1: relative error {trunc:.4e}")
print(f"P=12: TrGamH - TrGamE S = {gap:.6e} J, -2n Re sum omega_rho = {pred:.6e} J")
for P in (12, 20, 30, 40):
    q = pole_road(P, mu)
    print(f"P={P}: max|f_P-f| {scal(P):.1e}, dN {abs(q['N']-Nel):.1e}, dOmega {abs(q['Om']-Omr):.1e} J, dforce {abs(q['force']-r['force']).max():.1e} N")
print("verified")
```

Printed output:

```
atoms 12, electrons 12, basis size 24, T = 2000 K, kT = 2.76130e-20 J
R_A = A d + eta sin(A^2): d = 2.50e-10 m, eta = 1.50e-11 m
rc = 2.30e-10 m, rp = 2.00e-10 m, a = 1.50e-10 m, grid h = 2.0e-12 m
D = 3.00e-19 J, e^2/(4 pi eps0) = 2.30708e-28 J m, hbar^2/2m = 6.10426e-39 J m^2
entries: PS 136, numerical S 112, PH 216, L+L^T 272, full 576
smallest eigenvalue of S = 0.57852
eps_min = 5.40271e-19 J, eps_max = 3.91112e-18 J, dE = 3.40103e-18 J
dE/kT = 123.168, k = 0.950271, K = 2.592509, K' = 1.611111
rate per pole: predicted 0.4881, measured (P=16,40) 0.4857
P = 80; one of the two poles nearest mu: x = 3.8791e-21+6.1458e-20j J, w = -7.7986e-23+1.2364e-21j J
  omega_rho = 2.3960e-21+9.5593e-22j J
  omega_E = 1.5035e-39+7.7056e-40j J^2, omega_F = -6.7115e-41+8.1615e-42j J^2
selected vs dense inverse, relative error = 1.4e-15
mu: poles 6.481554488e-19 J, diagonalization 6.481554488e-19 J
N = 12.0000000000; density relative error = 4.7e-15
E_band: Tr Gam H 6.921203775e-18 J, Tr GamE S 6.921203775e-18 J
E_band: sum f eps 6.921203775e-18 J = 43.198756 eV
Omega: Tr GamF S -1.001076106e-18 J, eigenvalue sum -1.001076106e-18 J
mu N = 7.777865386e-18 J, T S_el = 1.444144945e-19 J
Omega + mu N = 6.776789280e-18 J, E_band - T S_el = 6.776789280e-18 J
E_H = 3.080226812e-17 J, E_ii = 2.155193784e-17 J
F: poles -2.473540997e-18 J, Mermin -2.473540997e-18 J = -15.438629 eV
atom 0: -Tr Gam dH 7.754918e-09 N, Tr GamE dS 1.445909e-09 N, -dE_ii -4.132827e-09 N
  force 5.0679993e-09 N = 3.163196 eV/A, finite diff 5.0679993e-09 N
atom 4: -Tr Gam dH 1.062620e-09 N, Tr GamE dS -6.855257e-10 N, -dE_ii -2.069390e-10 N
  force 1.7015505e-10 N = 0.106202 eV/A, finite diff 1.7015505e-10 N
atom 6: -Tr Gam dH 6.986214e-10 N, Tr GamE dS -2.600669e-10 N, -dE_ii 4.096460e-10 N
  force 8.4820053e-10 N = 0.529405 eV/A, finite diff 8.4820053e-10 N
finite-difference step 1e-13 m; max force 5.3566e-09 N, sum of forces -2.5e-15 N
largest |Gam_ij| outside PH = 1.8075e-01
density on numerical S pattern: relative error 2.1789e-01
Tr Gam H on PS only: error -2.2662e-21 J
atom 0 force with mu Gam for GamE: 5.216452e-09 N
GamE from truncated Gam H S^-1: relative error 3.8613e-02
P=12: TrGamH - TrGamE S = -3.435316e-18 J, -2n Re sum omega_rho = -3.435316e-18 J
P=12: max|f_P-f| 2.1e-02, dN 1.5e-01, dOmega 3.3e-18 J, dforce 7.1e-10 N
P=20: max|f_P-f| 3.9e-04, dN 3.5e-03, dOmega 1.1e-19 J, dforce 2.5e-11 N
P=30: max|f_P-f| 3.2e-06, dN 2.5e-05, dOmega 1.3e-21 J, dforce 2.9e-13 N
P=40: max|f_P-f| 2.5e-08, dN 1.9e-07, dOmega 1.3e-23 J, dforce 3.0e-15 N
verified
```
